# Normally Ordered Photodetection, the Kelley–Kleiner Formula and Binomial Thinning: test program

```python
# Result under test: ground-state atoms with a flat continuum click at the
# normally ordered rate 2 pi D2 <E- E+>; a slab of them has counting law
# P_n = < : (eta n)^n exp(-eta n) / n! : >, where the n multiplied by eta
# is the photon number operator and every other n is the number of clicks.
# This is binomial thinning of the photon distribution, with
# eta = 1 - exp(-optical depth).
# D2: squared dipole matrix element per unit energy; E+: part ~ exp(-i w t);
# eta: efficiency; Gamma: absorption rate of a photon inside the detector.
# Atomic units throughout; slab and closed-mode tests use scaled time.
import math
import mpmath
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import expm_multiply
from scipy.special import comb, ndtr

light_speed = 1.0 / constants.fine_structure
omega, D2 = 0.5, 0.5
density, length = 1.0e-6, 1.5e7
sigma = 4 * np.pi**2 * omega * D2 / light_speed
depth = density * sigma * length
eta = 1 - np.exp(-depth)
print(f"light frequency: {omega:.3f} hartree")
print(f"dipole strength D2: {D2:.3f} a.u.")
print(f"speed of light: {light_speed:.3f} a.u.")
print(f"cross section: {sigma:.5f} a0^2")
print(f"atom density: {density:.1e} a0^-3")
print(f"detector length: {length:.2e} a0")
print(f"optical depth: {depth:.4f}")
print(f"efficiency eta: {eta:.4f}")

# --- One atom in a real Gaussian pulse, without rotating-wave approximation
peak_field, duration = 0.01, 60.0
spacing = 0.005
energies = 0.25 + spacing * (np.arange(100) + 0.5)
dipoles = np.full(len(energies), np.sqrt(D2 * spacing))
dipole_norm = np.linalg.norm(dipoles)
bright = dipoles / dipole_norm
dt = 0.25
times = np.arange(-6 * duration, 6 * duration, dt) + dt / 2
envelope = peak_field * np.exp(-times**2 / (2 * duration**2))
half_free = np.exp(-0.5j * energies * dt)
ground, continuum = 1.0 + 0j, np.zeros(len(energies), complex)
for field in envelope * np.cos(omega * times):
    continuum = continuum * half_free
    overlap = bright @ continuum
    angle = field * dipole_norm * dt
    continuum = continuum + bright * (
        (np.cos(angle) - 1) * overlap + 1j * np.sin(angle) * ground)
    ground = np.cos(angle) * ground + 1j * np.sin(angle) * overlap
    continuum = continuum * half_free
ionized = np.sum(abs(continuum)**2)
peak_rate = 2 * np.pi * D2 * (peak_field / 2)**2
rate_integral = peak_rate * duration * np.sqrt(np.pi)
assert abs(ionized / rate_integral - 1) < 0.01  # depletion is second order

# First-order excitation by E+ alone and by E- alone
phases = np.exp(1j * np.outer(energies, times))
by_plus = phases @ (envelope / 2 * np.exp(-1j * omega * times)) * dt
by_minus = phases @ (envelope / 2 * np.exp(1j * omega * times)) * dt
minus_ratio = np.sum(abs(by_minus)**2) / np.sum(abs(by_plus)**2)
assert minus_ratio < 1e-10
print(f"pulse peak field: {peak_field:.3f} a.u.")
print(f"pulse duration parameter: {duration:.1f} a.u. of time")
print(f"peak click rate: {peak_rate:.4e} a.u.")
print(f"ionization, Schroedinger equation: {ionized:.6f}")
print(f"ionization, integrated rate: {rate_integral:.6f}")

# --- One travelling photon in a slab; transit time is the time unit
sites = 40
step = 1.0 / sites
level_gap = 0.4
levels = level_gap * np.arange(-100, 101)
local_h = np.diag(np.concatenate(([0.0], levels))).astype(complex)
local_h[0, 1:] = local_h[1:, 0] = np.sqrt(depth * level_gap / (2 * np.pi))
local_u = expm(-1j * local_h * step)
state = np.zeros((sites, len(levels) + 1), complex)
entry_times = np.arange(-4.5, 5.5, step)
stop_index = int(np.argmin(abs(entry_times + step - 0.5)))
stop_time = entry_times[stop_index] + step
for index, entry in enumerate(entry_times):
    state[1:, 0] = state[:-1, 0].copy()
    state[0, 0] = (2 * np.pi)**-0.25 * np.exp(-entry**2 / 4) * np.sqrt(step)
    state = state @ local_u.T
    if index == stop_index:
        early_clicks = np.sum(abs(state[:, 1:])**2)
site_clicks = np.sum(abs(state[:, 1:])**2, axis=1)
slab_eta = site_clicks.sum()
half_slab = site_clicks[:sites // 2].sum()
early_formula = quad(lambda x: depth * np.exp(-depth * x)
                     * ndtr(stop_time - x), 0, 1)[0]
# Finite continuum width and time step limit these comparisons
assert abs(slab_eta - eta) < 0.01
assert abs(half_slab - (1 - np.exp(-depth / 2))) < 0.01
assert abs(early_clicks / early_formula - 1) < 0.03
print(f"slab efficiency, simulated: {slab_eta:.4f}")
print(f"front-half clicks, simulated: {half_slab:.4f}")
print(f"front-half clicks, formula: {1 - np.exp(-depth / 2):.4f}")
print(f"gate closing time: {stop_time:.3f} transit times")
print(f"gated clicks, simulated: {early_clicks:.4f}")
print(f"gated clicks, formula: {early_formula:.4f}")

# --- Photons in a closed mode shared with N atoms; Gamma = 1
mode_levels = np.arange(-30, 31).astype(float)
mode_coupling = np.sqrt(1.0 / (2 * np.pi))


def one_photon_absorption(time):
    h = np.diag(np.concatenate(([0.0], mode_levels)))
    h[0, 1:] = h[1:, 0] = mode_coupling
    return 1 - abs(expm(-1j * h * time)[0, 0])**2


def two_photon_clicks(atom_number, time):
    count = len(mode_levels)
    diagonal = [0.0] + list(mode_levels)
    rows, cols, values = [], [], []

    def couple(i, j, value):
        rows.extend((i, j))
        cols.extend((j, i))
        values.extend((value, value))

    for k in range(count):
        couple(0, k + 1, np.sqrt(2) * mode_coupling)
    second = mode_coupling * np.sqrt(1 - 1 / atom_number)
    for k in range(count):
        for l in range(k, count):
            pair = len(diagonal)
            diagonal.append(mode_levels[k] + mode_levels[l])
            if k == l:
                couple(k + 1, pair, np.sqrt(2) * second)
            else:
                couple(k + 1, pair, second)
                couple(l + 1, pair, second)
    size = len(diagonal)
    rows.extend(range(size))
    cols.extend(range(size))
    values.extend(diagonal)
    h = coo_matrix((values, (rows, cols)), shape=(size, size)).tocsr()
    start = np.zeros(size, complex)
    start[0] = 1
    weights = abs(expm_multiply(-1j * time * h, start))**2
    return np.array([weights[0], weights[1:count + 1].sum(),
                     weights[count + 1:].sum()])


mode_eta = one_photon_absorption(depth)
assert abs(mode_eta - eta) < 0.01
many = two_photon_clicks(np.inf, depth)
thinned_pair = np.array([(1 - mode_eta)**2,
                         2 * mode_eta * (1 - mode_eta), mode_eta**2])
assert np.allclose(many, thinned_pair, atol=1e-8)
clicks_100 = two_photon_clicks(100, depth)
clicks_1000 = two_photon_clicks(1000, depth)
error_100 = many[2] - clicks_100[2]
error_1000 = many[2] - clicks_1000[2]
assert error_1000 > 0 and abs(error_100 / error_1000 / 10 - 1) < 0.03
single_atom = two_photon_clicks(1, depth)
assert single_atom[2] < 1e-12
print(f"closed-mode one-photon efficiency: {mode_eta:.4f}")
print("two photons, many atoms, P0 P1 P2:", *[f"{p:.4f}" for p in many])
print("binomial with that efficiency:", *[f"{p:.4f}" for p in thinned_pair])
print(f"loss of P2 with 100 atoms: {error_100:.3e}")
print(f"loss of P2 with 1000 atoms: {error_1000:.3e}")
print("two photons, one atom, P0 P1 P2:",
      *[f"{abs(p):.4f}" for p in single_atom])

long_time = 1.5
survival = 1 - one_photon_absorption(long_time)
assert abs(survival - np.exp(-long_time)) < 0.01
print(f"long exposure Gamma t: {long_time:.2f}")
print(f"one-photon P0, linear efficiency: {1 - long_time:.4f}")
print(f"one-photon P0, simulated: {survival:.4f}")
print(f"one-photon P0, exponential law: {np.exp(-long_time):.4f}")

# --- Squeezed vacuum: normally ordered operators against thinning
mean_photons, cutoff = 1.0, 60
squeeze = np.arcsinh(np.sqrt(mean_photons))


def even_probability(k):
    """Probability of 2k photons in the squeezed vacuum."""
    return (comb(2 * k, k) * (np.tanh(squeeze) / 2)**(2 * k)
            / np.cosh(squeeze))


photon_p = np.zeros(cutoff + 1)
for k in range(cutoff // 2 + 1):
    photon_p[2 * k] = even_probability(k)
assert abs(photon_p.sum() - 1) < 1e-8
numbers = np.arange(cutoff + 1)
click_p = np.array([sum(comb(m, n) * eta**n * (1 - eta)**(m - n)
                        * photon_p[m] for m in range(n, cutoff + 1))
                    for n in numbers])

# Repeated lowering of |m> gives the exact integer <m|(a^dagger)^l a^l|m>.
# The alternating sums cancel strongly and need extended precision.
mpmath.mp.dps = 60
precise_eta = mpmath.mpf(float(eta))
lowered_norm = [[1] * (cutoff + 1)]
for l in range(cutoff):
    lowered_norm.append([lowered_norm[l][m] * (m - l)
                         for m in range(cutoff + 1)])


def ordered_element(m, n):
    """Diagonal element of :(eta n)^n exp(-eta n):/n! from its series."""
    total = mpmath.mpf(0)
    for l in range(n, m + 1):
        total += ((-1)**(l - n) * precise_eta**l * lowered_norm[l][m]
                  / (math.factorial(n) * math.factorial(l - n)))
    return float(total)


for n in range(7):
    operator = np.array([ordered_element(m, n) for m in range(cutoff + 1)])
    assert abs(operator @ photon_p - click_p[n]) < 1e-8

# No-click probability from the covariance of the attenuated Gaussian state
variances = [(eta * np.exp(s * 2 * squeeze) + 1 - eta) / 2 for s in (1, -1)]
vacuum_overlap = 1 / np.sqrt((variances[0] + 0.5) * (variances[1] + 0.5))
no_click_formula = 1 / np.sqrt(1 + mean_photons * eta * (2 - eta))
assert abs(vacuum_overlap - click_p[0]) < 1e-8
assert abs(no_click_formula - vacuum_overlap) < 1e-10


def statistics(p):
    mean = numbers @ p
    pairs = (numbers * (numbers - 1)) @ p
    return mean, pairs / mean - mean, pairs / mean**2


mean_in, q_in, g2_in = statistics(photon_p)
mean_out, q_out, g2_out = statistics(click_p)
assert abs(mean_out - eta * mean_in) < 1e-6
assert abs(q_out - eta * q_in) < 1e-5
assert abs(g2_out - g2_in) < 1e-5
assert abs(q_in - (2 * mean_photons + 1)) < 1e-5
assert abs(g2_in - (3 + 1 / mean_photons)) < 1e-5
print(f"squeezing parameter: {squeeze:.4f}")
for n in range(7):
    print(f"n={n}: photon p {photon_p[n]:.4f}, click P {click_p[n]:.4f}")
print(f"total odd-click probability: {click_p[1::2].sum():.4f}")
print(f"no-click probability, covariance: {vacuum_overlap:.4f}")
print(f"mean number, photons and clicks: {mean_in:.4f} {mean_out:.4f}")
print(f"Mandel Q, photons and clicks: {q_in:.4f} {q_out:.4f}")
print(f"g2, photons and clicks: {g2_in:.4f} {g2_out:.4f}")


def moment_term(order):
    """Size of one term of the no-click series after averaging."""
    return eta**order * sum(comb(2 * k, order) * even_probability(k)
                            for k in range(301))


term_20, term_40, term_41 = [moment_term(order) for order in (20, 40, 41)]
convergence_limit = 1 / np.tanh(squeeze) - 1
# The ratio approaches its limit with a relative correction near 1/(2 order)
assert abs(term_41 / term_40 / (eta / convergence_limit) - 1) < 0.03
assert term_40 > term_20 > 1
print(f"moment series converges for eta below: {convergence_limit:.4f}")
print(f"moment-series terms 20 and 40: {term_20:.3e} {term_40:.3e}")

# --- Equal early and late time bins; a perfect detector sees only the early
small = np.diag(np.sqrt([1.0, 2.0]), 1)
early = np.kron(small, np.eye(3)).T
late = np.kron(np.eye(3), small).T
vacuum = np.eye(9)[0]
same_mode = (early + late) @ (early + late) @ vacuum / np.sqrt(8)
separate = early @ late @ vacuum
same_counts = (abs(same_mode.reshape(3, 3))**2).sum(axis=1)
separate_counts = (abs(separate.reshape(3, 3))**2).sum(axis=1)
assert np.allclose(same_counts, [comb(2, n) / 4 for n in range(3)])
assert np.allclose(separate_counts, [0, 1, 0])
print("half gate, one temporal mode, P0 P1 P2:",
      *[f"{p:.4f}" for p in same_counts])
print("half gate, separate modes, P0 P1 P2:",
      *[f"{p:.4f}" for p in separate_counts])
print("tests ok")
```

Printed output:

```
light frequency: 0.500 hartree
dipole strength D2: 0.500 a.u.
speed of light: 137.036 a.u.
cross section: 0.07202 a0^2
atom density: 1.0e-06 a0^-3
detector length: 1.50e+07 a0
optical depth: 1.0803
efficiency eta: 0.6605
pulse peak field: 0.010 a.u.
pulse duration parameter: 60.0 a.u. of time
peak click rate: 7.8540e-05 a.u.
ionization, Schroedinger equation: 0.008318
ionization, integrated rate: 0.008352
slab efficiency, simulated: 0.6605
front-half clicks, simulated: 0.4173
front-half clicks, formula: 0.4173
gate closing time: 0.500 transit times
gated clicks, simulated: 0.3518
gated clicks, formula: 0.3530
closed-mode one-photon efficiency: 0.6568
two photons, many atoms, P0 P1 P2: 0.1178 0.4508 0.4314
binomial with that efficiency: 0.1178 0.4508 0.4314
loss of P2 with 100 atoms: 2.852e-03
loss of P2 with 1000 atoms: 2.842e-04
two photons, one atom, P0 P1 P2: 0.1153 0.8847 0.0000
long exposure Gamma t: 1.50
one-photon P0, linear efficiency: -0.5000
one-photon P0, simulated: 0.2245
one-photon P0, exponential law: 0.2231
squeezing parameter: 0.8814
n=0: photon p 0.7071, click P 0.7284
n=1: photon p 0.0000, click P 0.0867
n=2: photon p 0.1768, click P 0.0998
n=3: photon p 0.0000, click P 0.0332
n=4: photon p 0.0663, click P 0.0242
n=5: photon p 0.0000, click P 0.0113
n=6: photon p 0.0276, click P 0.0071
total odd-click probability: 0.1370
no-click probability, covariance: 0.7284
mean number, photons and clicks: 1.0000 0.6605
Mandel Q, photons and clicks: 3.0000 1.9815
g2, photons and clicks: 4.0000 4.0000
moment series converges for eta below: 0.4142
moment-series terms 20 and 40: 1.307e+03 1.049e+07
half gate, one temporal mode, P0 P1 P2: 0.2500 0.5000 0.2500
half gate, separate modes, P0 P1 P2: 0.0000 1.0000 0.0000
tests ok
```
